# Stable Tunnelling Through Thick Multichannel Barriers with the Redheffer Star Product: a numerical check

```python
"""
Result under test: scattering matrices of layers, joined by the Redheffer star
product, give the transmission of a thick multichannel barrier accurately,
whereas a double-precision product of transfer matrices loses it.

Symbols: a wire of width WIDTH has transverse sine modes n = 1, 2, ...
c_n(x) is the amplitude of mode n; (c, c'/mass) is continuous in x.
k2 is the matrix in c'' = -k2 c; k_lead holds the lead wave numbers, whose
imaginary parts are nonnegative. A scattering matrix is (r, t, t', r'):
left reflection, left-to-right transmission, right-to-left transmission,
right reflection. Lengths are in nm, energies in eV, masses in electron masses.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad

KINETIC = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # 2 m_e/hbar^2, 1/(eV nm^2)
BOLTZMANN = sc.k / sc.e                            # eV/K
WIDTH = 25.0
MASS_LEAD = 0.067
MASS_BARRIER = 0.09
HEIGHT = 0.20
STEP = 0.08
LAYER = 2.0
ENERGY = 0.10
MODES = 16
PERIODS = 10
GAP = 1.8          # rough band gap of the barrier, used only for an estimate


def half_width_matrix(modes):
    """Matrix elements of the function that is 1 for y < WIDTH/2, else 0."""
    n = np.arange(1, modes + 1)
    return 0.5 * (np.sinc((n[:, None] - n) / 2) - np.sinc((n[:, None] + n) / 2))


def layer_k2(energy, modes, step, height=HEIGHT, mass=MASS_BARRIER):
    n = np.arange(1, modes + 1)
    potential = height * np.eye(modes) + step * half_width_matrix(modes)
    return (KINETIC * mass * (energy * np.eye(modes) - potential)
            - np.diag((n * np.pi / WIDTH)**2))


def lead_wavenumbers(energy, modes):
    n = np.arange(1, modes + 1)
    return np.sqrt(KINETIC * MASS_LEAD * energy - (n * np.pi / WIDTH)**2 + 0j)


def layer_scattering(k2, thickness, mass, k_lead):
    values, vectors = np.linalg.eigh(k2)
    k = np.sqrt(values + 0j)
    q = np.exp(1j * k * thickness)

    def rotate(diagonal):
        return (vectors * diagonal) @ vectors.T

    lead = np.diag(1j * k_lead / MASS_LEAD)
    even = rotate(1j * k * (q - 1) / (q + 1) / mass)
    odd = rotate(1j * k * (q + 1) / (q - 1) / mass)
    difference = rotate(4j * k * q / (1 - q * q) / mass)
    even_part = np.linalg.solve(lead - even, lead)
    odd_part = np.linalg.solve(lead - odd, lead)
    r = even_part + odd_part - np.eye(len(k))
    t = np.linalg.solve(lead - even, difference @ odd_part)
    return r, t, t, r


def star(a, b):
    ra, ta, tpa, rpa = a
    rb, tb, tpb, rpb = b
    one = np.eye(len(ra))
    forward = np.linalg.solve(one - rpa @ rb, ta)
    backward = np.linalg.solve(one - rb @ rpa, tpb)
    return (ra + tpa @ rb @ forward, tb @ forward,
            tpa @ backward, rpb + tb @ rpa @ backward)


def star_power(s, count):
    result = None
    while count:
        if count & 1:
            result = s if result is None else star(result, s)
        count >>= 1
        if count:
            s = star(s, s)
    return result


def flux_block(matrix, k_lead):
    """Open-channel block, normalized to unit flux."""
    is_open = k_lead.real > 0
    root = np.sqrt(k_lead[is_open].real)
    return root[:, None] * matrix[np.ix_(is_open, is_open)] / root


def total(matrix, k_lead):
    return float(np.sum(np.abs(flux_block(matrix, k_lead))**2))


def two_layers(energy, modes, step=STEP, height=HEIGHT, mass=MASS_BARRIER):
    k_lead = lead_wavenumbers(energy, modes)
    return [layer_scattering(layer_k2(energy, modes, s, height, mass),
                             LAYER, mass, k_lead) for s in (step, 0.0)]


def star_transmission(energy, modes, periods, **options):
    s = star_power(star(*two_layers(energy, modes, **options)), periods)
    return total(s[1], lead_wavenumbers(energy, modes))


def layer_transfer(k2, thickness, mass):
    values, u = np.linalg.eigh(k2)
    k = np.sqrt(values + 0j)
    cosine = (u * np.cos(k * thickness)) @ u.T
    sine = np.sin(k * thickness)
    return np.block([[cosine, (u * (mass * sine / k)) @ u.T],
                     [(u * (-k * sine / mass)) @ u.T, cosine]])


def period_transfer(energy, modes, step=STEP):
    first, second = [layer_transfer(layer_k2(energy, modes, s), LAYER,
                                    MASS_BARRIER) for s in (step, 0.0)]
    return second @ first


def transfer_transmissions(energy, modes, periods, step=STEP):
    """Totals from inverse(M22) and from M11 - M12 inverse(M22) M21."""
    k_lead = lead_wavenumbers(energy, modes)
    one, lead = np.eye(modes), np.diag(1j * k_lead / MASS_LEAD)
    period = period_transfer(energy, modes, step)
    product = np.eye(2 * modes, dtype=complex)
    for _ in range(periods):
        product = period @ product
    waves = np.block([[one, one], [lead, -lead]])
    m = np.linalg.solve(waves, product @ waves)
    n = modes
    inverse = np.linalg.inv(m[n:, n:])
    schur = m[:n, :n] - m[:n, n:] @ inverse @ m[n:, :n]
    return total(inverse, k_lead), total(schur, k_lead)


def precise_layer(k2, thickness, mass):
    """Taylor solution of c'' = -k2 c in high precision, no diagonalization."""
    n = len(k2)
    x = mp.matrix(k2.tolist()) * (-mp.mpf(thickness)**2)
    term, cosine, sine = mp.eye(n), mp.eye(n), mp.eye(n)
    for j in range(1, 60):
        term = (term * x) / ((2 * j - 1) * (2 * j))
        cosine = cosine + term
        sine = sine + term / (2 * j + 1)
    scale = mp.mpf(thickness) * mp.mpf(mass)
    lower = (x * sine) / scale
    result = mp.zeros(2 * n)
    for i in range(n):
        for j in range(n):
            result[i, j] = result[n + i, n + j] = cosine[i, j]
            result[i, n + j] = scale * sine[i, j]
            result[n + i, j] = lower[i, j]
    return result


def precise_transmission(product, k_lead):
    n = len(k_lead)
    p11, p12 = product[0:n, 0:n], product[0:n, n:2 * n]
    p21, p22 = product[n:2 * n, 0:n], product[n:2 * n, n:2 * n]
    lead = mp.diag([mp.mpc(complex(1j * k / MASS_LEAD)) for k in k_lead])
    direct = lead * p11 - p21
    crossed = (lead * p12 - p22) * lead
    r = (mp.inverse(direct - crossed) * (direct + crossed)) * (-1)
    t = p11 * (mp.eye(n) + r) + p12 * lead * (mp.eye(n) - r)
    values = np.array([[complex(t[i, j]) for j in range(n)] for i in range(n)])
    return total(values, k_lead)


def relative(value, truth):
    return abs(value / truth - 1)


# Mode coupling against direct quadrature.
coupling = half_width_matrix(MODES)
for a, b in ((1, 1), (1, 2), (2, 5), (3, 5), (1, 16)):
    integral = quad(lambda u: 2 * np.sin(a * np.pi * u) * np.sin(b * np.pi * u),
                    0, 0.5, epsabs=1e-12)[0]
    assert abs(integral - coupling[a - 1, b - 1]) < 1e-10

k_lead = lead_wavenumbers(ENERGY, MODES)
open_count = int(np.sum(k_lead.real > 0))
print(f"wire width {WIDTH:.1f} nm; layer thickness {LAYER:.1f} nm")
print(f"lead mass {MASS_LEAD:.3f} m_e; barrier mass {MASS_BARRIER:.3f} m_e")
print(f"barrier height {HEIGHT:.3f} eV; half-width step {STEP:.3f} eV")
print(f"energy {ENERGY:.3f} eV; modes {MODES}; open channels {open_count}")
thresholds = (np.arange(1, 5) * np.pi / WIDTH)**2 / (KINETIC * MASS_LEAD)
print("lead thresholds n=1..4 (eV):", " ".join(f"{e:.5f}" for e in thresholds))
print(f"coupling of modes 1,2: {coupling[0, 1]:.5f}; 1,16: {coupling[0, 15]:.5f}")

# Flux conservation where transmission and reflection both matter.
layers = two_layers(ENERGY, MODES)
one_period = star(*layers)
flux = (np.sum(np.abs(flux_block(one_period[0], k_lead))**2, axis=0)
        + np.sum(np.abs(flux_block(one_period[1], k_lead))**2, axis=0))
flux_error = np.max(np.abs(flux - 1))
assert flux_error < 1e-10
print(f"one period: T = {total(one_period[1], k_lead):.6f}, "
      f"flux error {flux_error:.1e}")

# Above the barrier, on a thickness where both double-precision methods work.
high_star = star_transmission(0.35, MODES, 2)
high_transfer = transfer_transmissions(0.35, MODES, 2)[0]
assert relative(high_star, high_transfer) < 1e-6
print(f"E = 0.350 eV, L = {4 * LAYER:.0f} nm: T = {high_star:.6f}")

# Thickness scan against an 80-digit solution of the differential equations.
mp.mp.dps = 80
precise_first, precise_second = [
    precise_layer(layer_k2(ENERGY, MODES, s), LAYER, MASS_BARRIER)
    for s in (STEP, 0.0)]
precise_period = precise_second * precise_first
precise_product = mp.eye(2 * MODES)
chain = None
print("L (nm) | reference T | relative errors: star, inverse M22, Schur")
for count in range(1, PERIODS + 1):
    precise_product = precise_period * precise_product
    for layer in layers:
        chain = layer if chain is None else star(chain, layer)
    if count % 2 == 0:
        truth = precise_transmission(precise_product, k_lead)
        star_value = total(chain[1], k_lead)
        inverse_value, schur_value = transfer_transmissions(ENERGY, MODES, count)
        star_error = relative(star_value, truth)
        assert star_error < 1e-9
        print(f"{2 * LAYER * count:4.0f} | {truth:.6e} | {star_error:.1e}, "
              f"{relative(inverse_value, truth):.1e}, "
              f"{relative(schur_value, truth):.1e}")
assert relative(inverse_value, truth) > 0.5
assert relative(schur_value, truth) > 0.5
length = 2 * LAYER * PERIODS
print(f"L = {length:.0f} nm: star T = {star_value:.6e}")
print(f"L = {length:.0f} nm: inverse M22 T = {inverse_value:.3e}, "
      f"Schur T = {schur_value:.3e}")

# Associativity, through a different grouping, and reciprocity.
grouped = star_power(one_period, PERIODS)
assert relative(total(grouped[1], k_lead), star_value) < 1e-10
t_open, reverse_open = [flux_block(chain[i], k_lead) for i in (1, 2)]
reciprocity_error = np.max(np.abs(reverse_open - t_open.T)) / np.max(np.abs(t_open))
assert reciprocity_error < 1e-9
print(f"reciprocity error {reciprocity_error:.1e}")
print("T by incoming channel:",
      " ".join(f"{x:.4e}" for x in np.sum(np.abs(t_open)**2, axis=0)))
conductance = 2 * sc.e**2 / sc.h * star_value
print(f"zero-temperature conductance {conductance:.4e} S")

# Decay of a long barrier against the eigenvalues of one short period.
bloch = np.abs(np.linalg.eigvals(period_transfer(ENERGY, MODES)))
rates = np.sort(-np.log(bloch[bloch < 1]) / (2 * LAYER))
assert len(rates) == MODES
t_200 = star_transmission(ENERGY, MODES, 50)
t_400 = star_transmission(ENERGY, MODES, 100)
measured_rate = np.log(t_200 / t_400) / (2 * 50 * 2 * LAYER)
assert relative(measured_rate, rates[0]) < 1e-4
print(f"decay rates: smallest {rates[0]:.6f}, largest {rates[-1]:.6f} 1/nm")
print(f"mode spread at {length:.0f} nm: {np.exp((rates[-1]-rates[0])*length):.2e}")
print(f"star T: 200 nm {t_200:.4e}; 400 nm {t_400:.4e}")
print(f"decay rate from these two T values {measured_rate:.6f} 1/nm")

# More retained modes make the transfer product worse.
mode_errors = []
for modes in (8, 16, 24):
    good = star_transmission(ENERGY, modes, PERIODS)
    error = relative(transfer_transmissions(ENERGY, modes, PERIODS)[0], good)
    mode_errors.append(error)
    print(f"{modes} modes: star T {good:.6e}, inverse M22 error {error:.1e}")
assert mode_errors[0] < 1e-3 and min(mode_errors[1:]) > 0.5

# One channel, with a closed formula: only the Schur expression fails.
single_length = 80.0
single_periods = int(single_length / (2 * LAYER))
k_one = lead_wavenumbers(ENERGY, 1)[0].real
kappa = np.sqrt(KINETIC * MASS_BARRIER * (HEIGHT - ENERGY) + (np.pi / WIDTH)**2)
ratio = kappa * MASS_LEAD / (k_one * MASS_BARRIER)
single_truth = 1 / (1 + 0.25 * (ratio + 1 / ratio)**2
                    * np.sinh(kappa * single_length)**2)
single_star = star_transmission(ENERGY, 1, single_periods, step=0.0)
single_inverse, single_schur = transfer_transmissions(
    ENERGY, 1, single_periods, step=0.0)
assert relative(single_star, single_truth) < 1e-10
assert relative(single_inverse, single_truth) < 1e-10
assert relative(single_schur, single_truth) > 0.5
print(f"one channel, {single_length:.0f} nm: formula T {single_truth:.6e}")
print(f"one-channel errors: star {relative(single_star, single_truth):.1e}, "
      f"inverse M22 {relative(single_inverse, single_truth):.1e}, "
      f"Schur {relative(single_schur, single_truth):.1e}")

# Effects omitted from the zero-temperature parabolic model.
converged = star_transmission(ENERGY, 32, PERIODS)
print(f"T with 32 modes / T with 16 modes: {converged / star_value:.6f}")
light_mass = MASS_BARRIER * (1 - (HEIGHT - ENERGY) / GAP)
light = star_transmission(ENERGY, MODES, PERIODS, mass=light_mass)
print(f"nonparabolic estimate: gap {GAP:.1f} eV, mass {light_mass:.4f} m_e, "
      f"T factor {light / star_value:.2f}")
higher = star_transmission(ENERGY, MODES, PERIODS, height=HEIGHT + 0.01)
print(f"barrier raised by 0.010 eV: T factor {higher / star_value:.3f}")


def thermal_weight(energies, temperature):
    kt = BOLTZMANN * temperature
    return 1 / (4 * kt * np.cosh((energies - ENERGY) / (2 * kt))**2)


cold = 4.2
cold_step = 0.3 * BOLTZMANN * cold
cold_energies = ENERGY + cold_step * np.arange(-90, 91)
cold_t = np.array([star_transmission(e, MODES, PERIODS) for e in cold_energies])
cold_average = np.sum(cold_t * thermal_weight(cold_energies, cold)) * cold_step
print(f"thermal average at {cold:.1f} K / T(E): {cold_average / star_value:.4f}")

warm = 77.0
warm_step = 0.0003
warm_energies = np.arange(0.05, 0.34, warm_step)
warm_t = np.array([star_transmission(e, MODES, PERIODS) for e in warm_energies])
integrand = warm_t * thermal_weight(warm_energies, warm)
warm_average = np.sum(integrand) * warm_step
coarse_average = np.sum(integrand[::2]) * 2 * warm_step
assert relative(coarse_average, warm_average) < 0.03
above = np.sum(integrand[warm_energies > HEIGHT]) * warm_step / warm_average
print(f"thermal average at {warm:.0f} K: {warm_average:.2e}; "
      f"ratio to T(E) {warm_average / star_value:.1e}")
print(f"share carried above {HEIGHT:.2f} eV at {warm:.0f} K: {above:.4f}")
print("PASS")
```

Output:

```
wire width 25.0 nm; layer thickness 2.0 nm
lead mass 0.067 m_e; barrier mass 0.090 m_e
barrier height 0.200 eV; half-width step 0.080 eV
energy 0.100 eV; modes 16; open channels 3
lead thresholds n=1..4 (eV): 0.00898 0.03592 0.08082 0.14368
coupling of modes 1,2: 0.42441; 1,16: -0.03994
one period: T = 0.097342, flux error 2.2e-16
E = 0.350 eV, L = 8 nm: T = 2.769391
L (nm) | reference T | relative errors: star, inverse M22, Schur
   8 | 1.200598e-03 | 2.2e-16, 6.7e-16, 9.9e-13
  16 | 2.249018e-07 | 2.0e-15, 3.7e-12, 3.2e-01
  24 | 4.849015e-11 | 1.3e-15, 7.9e-07, 4.9e+28
  32 | 1.090161e-14 | 1.8e-15, 6.5e-02, 4.8e+57
  40 | 2.480659e-18 | 2.9e-15, 1.0e+00, 4.2e+78
L = 40 nm: star T = 2.480659e-18
L = 40 nm: inverse M22 T = 1.628e-22, Schur T = 1.043e+61
reciprocity error 2.2e-16
T by incoming channel: 1.8341e-18 6.3680e-19 9.7588e-21
zero-temperature conductance 1.9220e-22 S
decay rates: smallest 0.523951, largest 2.080387 1/nm
mode spread at 40 nm: 1.09e+27
star T: 200 nm 3.7851e-91; 400 nm 3.6186e-182
decay rate from these two T values 0.523951 1/nm
8 modes: star T 2.473840e-18, inverse M22 error 1.2e-09
16 modes: star T 2.480659e-18, inverse M22 error 1.0e+00
24 modes: star T 2.481623e-18, inverse M22 error 1.0e+00
one channel, 80 nm: formula T 5.210649e-35
one-channel errors: star 1.2e-14, inverse M22 6.0e-15, Schur 2.2e+37
T with 32 modes / T with 16 modes: 1.000497
nonparabolic estimate: gap 1.8 eV, mass 0.0850 m_e, T factor 2.87
barrier raised by 0.010 eV: T factor 0.170
thermal average at 4.2 K / T(E): 1.0072
thermal average at 77 K: 6.58e-09; ratio to T(E) 2.7e+09
share carried above 0.20 eV at 77 K: 1.0000
PASS
```
